# Does transistor hysteresis prove that the gate film is ferroelectric?: verification in Python

```python
"""Hysteresis of a transistor with a ferroelectric gate film and electron traps.

Result under test: at fixed threshold surface potential
    change of V_T = -(change of P - q * change of N_t) * t_f / eps_f
P   : switchable polarization, positive toward the channel
N_t : trapped electrons per area at the film/interlayer plane
t_f, eps_f : thickness and background permittivity of the film
A positive gate pulse raises P (V_T falls) and fills channel-side traps (V_T
rises); gate-side traps empty instead (V_T falls without any ferroelectric).
Window = V_T(after negative pulse) - V_T(after positive pulse).
Internal units are SI; voltages are counted from flat band unless printed.
"""
import math
from collections import namedtuple
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit, ndtri

q, eps0 = sc.e, sc.epsilon_0
T = 300.0
vt = sc.k * T / q
t_f, t_i = 10e-9, 1e-9
eps_f, eps_i, eps_s = 30 * eps0, 3.9 * eps0, 11.7 * eps0
N_A, n_i = 3e23, 1e16
n_0 = n_i**2 / N_A
psi_T = 2 * vt * math.log(N_A / n_i)
V_fb, V_pulse = -0.5, 2.2
V_start = 0.0                       # read sweep starts at flat band
uC = 1e-2                           # 1 uC/cm2 in C/m2
MVcm = 1e8                          # 1 MV/cm in V/m

# Domains: equal weights, normal spread of coercive fields, sorted
M = 2000
Ec_mean, Ec_spread = 0.8 * MVcm, 0.15 * MVcm
E_c = Ec_mean + Ec_spread * ndtri((np.arange(M) + 0.5) / M)
assert E_c[0] > 0

# trap_x: distance of trap plane from gate; lo, hi: trap energy band in eV
# above the Fermi level of the reservoir at flat band
Device = namedtuple("Device", "P_sat N_tot trap_x lo hi reservoir")


def surface_D(psi):
    """Displacement at the silicon surface (Boltzmann carriers)."""
    u = psi / vt
    g = N_A * (math.expm1(-u) + u) + n_0 * (math.expm1(u) - u)
    return math.copysign(math.sqrt(2 * eps_s * q * vt * max(g, 0.0)), psi)


D_T = surface_D(psi_T)


def occupation(phi, dev):
    """Mean occupation of a uniform band of trap levels at potential phi."""
    a = np.logaddexp(0, (phi - dev.lo) / vt)
    b = np.logaddexp(0, (phi - dev.hi) / vt)
    return float(min(max(vt * (a - b) / (dev.hi - dev.lo), 0.0), 1.0))


def gate_voltage(psi, D, P, charge, dev):
    return (psi + D * t_i / eps_i + (D - P) * t_f / eps_f
            + charge * dev.trap_x / eps_f)


def solve_stack(V, P, dev, frozen=None):
    """Surface potential and trap filling; traps follow V unless frozen."""
    def psi_of(fill):
        c = q * dev.N_tot * fill
        return brentq(lambda s: gate_voltage(s, surface_D(s), P, c, dev) - V,
                      -0.5, 1.4)
    if frozen is not None:
        return psi_of(frozen), frozen

    def mismatch(fill):
        D = surface_D(psi_of(fill))
        field = (D + q * dev.N_tot * fill - P) / eps_f
        phi = V - dev.trap_x * field
        if dev.reservoir == "gate":
            phi -= V
        return occupation(phi, dev) - fill
    fill = brentq(mismatch, 0.0, 1.0)
    return psi_of(fill), fill


def polarization(up, dev):
    return dev.P_sat * (2 * up.mean() - 1)


def switch(up, dev, field_of_P):
    """Flip domains, easiest first, until the film field flips no more."""
    if dev.P_sat == 0:
        return up
    P0 = polarization(up, dev)
    sign = 1 if field_of_P(P0) > 0 else -1
    movable = np.flatnonzero(up != (sign > 0))
    low, high = 0, len(movable)
    while low < high:
        mid = (low + high) // 2
        P = P0 + sign * 2 * dev.P_sat * mid / M
        if sign * field_of_P(P) > E_c[movable[mid]]:
            low = mid + 1
        else:
            high = mid
    new = up.copy()
    new[movable[:low]] = sign > 0
    return new


def apply_gate(V, up, dev, frozen=None):
    def field(P):
        psi, fill = solve_stack(V, P, dev, frozen)
        return (surface_D(psi) + q * dev.N_tot * fill - P) / eps_f
    up = switch(up, dev, field)
    psi, fill = solve_stack(V, polarization(up, dev), dev, frozen)
    return up, fill, psi


def read_threshold(up, fill, dev):
    """Rising fast read with frozen traps; returns V_T and P at threshold."""
    up, _, psi = apply_gate(V_start, up, dev, fill)
    assert psi < psi_T
    c = q * dev.N_tot * fill
    up = switch(up, dev, lambda P: (D_T + c - P) / eps_f)
    P = polarization(up, dev)
    return gate_voltage(psi_T, D_T, P, c, dev), P


State = namedtuple("State", "V up fill psi V_T P_read")


def pulse_pair(dev, cut_plus=0.0, cut_minus=0.0):
    """States after the positive and the negative pulse of a settled cycle."""
    up = np.arange(M) % 2 == 0
    result = {}
    for cycle in range(3):
        for name, V in (("minus", -V_pulse - V_fb + cut_minus),
                        ("plus", V_pulse - V_fb - cut_plus)):
            up, fill, psi = apply_gate(V, up, dev)
            if cycle == 2:
                V_T, P = read_threshold(up, fill, dev)
                result[name] = State(V, up, fill, psi, V_T, P)
    return result["plus"], result["minus"]


def window(pair):
    return pair[1].V_T - pair[0].V_T


# ---- Independent road: finite-difference Poisson equation, whole stack ----
n_f, n_il = 100, 10
h = np.concatenate([np.full(n_f + n_il, 0.1e-9),
                    0.005e-9 * 1.02**np.arange(330)])
eps = np.concatenate([np.full(n_f, eps_f), np.full(n_il, eps_i),
                      np.full(330, eps_s)])
surf = n_f + n_il
cap = eps / h
width = np.zeros(len(h) + 1)
width[surf:-1] += h[surf:] / 2
width[surf + 1:] += h[surf:] / 2


def poisson(V, P_edge, sheet):
    """Potential at all nodes; P_edge on film cells, sheet charges on nodes."""
    P = np.zeros(len(h))
    P[:n_f] = P_edge
    phi = np.zeros(len(h) + 1)
    phi[0] = V
    fixed = np.zeros(len(h) + 1)
    fixed[:surf] = sheet
    for _ in range(1000):
        holes = N_A * np.exp(-phi / vt)
        electrons = n_0 * np.exp(phi / vt)
        Q = fixed + q * width * (holes - electrons - N_A + n_0)
        dQ = -q * width * (holes + electrons) / vt
        D = cap * (phi[:-1] - phi[1:]) + P
        F = D[1:] - D[:-1] - Q[1:-1]
        ab = np.zeros((3, len(F)))
        ab[1] = cap[1:] + cap[:-1] - dQ[1:-1]
        ab[0, 1:] = -cap[1:-1]
        ab[2, :-1] = -cap[1:-1]
        step = solve_banded((1, 1), ab, -F)
        size = np.max(np.abs(step))
        step[surf - 1:] = np.clip(step[surf - 1:], -0.1, 0.1)
        phi[1:-1] += step
        if size < 1e-9:
            return phi
    raise AssertionError("Poisson iteration did not converge")


def poisson_threshold(P_edge, sheet):
    return brentq(lambda V: poisson(V, P_edge, sheet)[surf] - psi_T,
                  -3.0, 6.0, xtol=1e-8)


def sheet_at(node, charge):
    s = np.zeros(surf)
    s[node] = charge
    return s


none = np.zeros(surf)
V_T0 = poisson_threshold(0.0, none)
V_T0_formula = psi_T + D_T * (t_i / eps_i + t_f / eps_f)
assert abs(V_T0 - V_T0_formula) < 3e-3          # grid error of the silicon

P_test, N_test = 2 * uC, 1e17
shift_P = poisson_threshold(P_test, none) - V_T0
shift_N = poisson_threshold(0.0, sheet_at(n_f, -q * N_test)) - V_T0
shift_near = poisson_threshold(0.0, sheet_at(20, -q * N_test)) - V_T0
shift_ion = (poisson_threshold(0.0, sheet_at(90, q * N_test))
             - poisson_threshold(0.0, sheet_at(10, q * N_test)))
assert abs(shift_P + P_test * t_f / eps_f) < 1e-5
assert abs(shift_N - q * N_test * t_f / eps_f) < 1e-5
assert abs(shift_near - q * N_test * 2e-9 / eps_f) < 1e-5
assert abs(shift_ion + q * N_test * 8e-9 / eps_f) < 1e-5
rng = np.random.default_rng(4)
P_rand = rng.uniform(-1, 2, n_f) * uC
s_rand = rng.uniform(-1, 1, surf) * 0.05 * uC
s_rand[0] = 0.0
arm = np.concatenate([[0.0], np.cumsum(h / eps)])[:surf]
predicted = -np.sum(P_rand * h[:n_f] / eps_f) - np.sum(s_rand * arm)
assert abs(poisson_threshold(P_rand, s_rand) - V_T0 - predicted) < 1e-5

# ---- Devices under the same pulses ----
P_sat, N_traps = 10 * uC, 1e18
N_gate, x_gate = 5e17, 2e-9
ferro = Device(P_sat, 0.0, t_f, 1.0, 1.5, "channel")
traps = Device(0.0, N_traps, t_f, 1.0, 1.5, "channel")
both = Device(P_sat, N_traps, t_f, 1.0, 1.5, "channel")
gate_traps = Device(0.0, N_gate, x_gate, -0.15, 0.15, "gate")

# Direction of filling under rising gate voltage, each reservoir
sweep = np.linspace(-2.0, 3.0, 26)
fill_ch = np.array([solve_stack(V, 0.0, traps)[1] for V in sweep])
fill_g = np.array([solve_stack(V, 0.0, gate_traps)[1] for V in sweep])
assert np.all(np.diff(fill_ch) > -1e-9) and fill_ch[-1] - fill_ch[0] > 0.1
assert np.all(np.diff(fill_g) < 1e-9) and fill_g[0] - fill_g[-1] > 0.1

runs = {"ferroelectric only": (ferro, pulse_pair(ferro)),
        "channel traps only": (traps, pulse_pair(traps)),
        "both": (both, pulse_pair(both)),
        "gate traps only": (gate_traps, pulse_pair(gate_traps))}
W = {name: window(pair) for name, (dev, pair) in runs.items()}
assert W["ferroelectric only"] > 0.1
assert W["channel traps only"] < -0.1
assert W["both"] < -0.1
assert W["gate traps only"] > 0.1

# Pulse states and windows against the full Poisson solution
for name, (dev, pair) in runs.items():
    node = int(round(dev.trap_x / 0.1e-9))
    V_fd = []
    for s in pair:
        charge = sheet_at(node, -q * dev.N_tot * s.fill)
        phi = poisson(s.V, polarization(s.up, dev), charge)
        assert abs(phi[surf] - s.psi) < 3e-3
        V_fd.append(poisson_threshold(s.P_read, charge))
    dP = pair[0].P_read - pair[1].P_read
    dN = dev.N_tot * (pair[0].fill - pair[1].fill)
    law = (dP * t_f - q * dN * dev.trap_x) / eps_f
    assert abs(V_fd[1] - V_fd[0] - law) < 1e-4


# Electron density in the channel at one common read voltage
def electrons_at(V, s, dev):
    up, _, _ = apply_gate(V_start, s.up, dev, s.fill)
    psi = apply_gate(V, up, dev, s.fill)[2]
    u = psi / vt
    depletion = math.sqrt(2 * eps_s * q * vt * N_A * (math.expm1(-u) + u))
    return (surface_D(psi) - depletion) / q


density = {}
for name in ("ferroelectric only", "channel traps only"):
    dev, pair = runs[name]
    V_mid = (pair[0].V_T + pair[1].V_T) / 2
    density[name] = (V_mid, electrons_at(V_mid, pair[0], dev),
                     electrons_at(V_mid, pair[1], dev))
assert density["ferroelectric only"][1] > density["ferroelectric only"][2]
assert density["channel traps only"][1] < density["channel traps only"][2]

# Late read: traps empty at the start voltage before the read
late = []
for s in runs["both"][1]:
    up, fill, _ = apply_gate(V_start, s.up, both)
    late.append((read_threshold(up, fill, both)[0], both.N_tot * fill))
W_late = late[1][0] - late[0][0]
assert W_late > 0.1

# Trap density at which a switching ferroelectric shows no hysteresis
fraction = brentq(lambda f: window(pulse_pair(both._replace(N_tot=f * 1e18))),
                  0.0, 1.0, xtol=1e-4)
balanced = both._replace(N_tot=fraction * 1e18)
pair_0 = pulse_pair(balanced)
dP_0 = pair_0[0].P_read - pair_0[1].P_read
dQ_0 = q * balanced.N_tot * (pair_0[0].fill - pair_0[1].fill)
assert abs(window(pair_0)) < 0.02 and dP_0 > 1 * uC


# ---- Size of neglected effects ----
def channel_correction(D):
    """Rough extra surface potential: degeneracy plus confinement (volts)."""
    m_dos, m_z = 1.08 * sc.m_e, 0.92 * sc.m_e
    N_c = 2 * (2 * math.pi * m_dos * sc.k * T / sc.h**2)**1.5
    r = D**2 / (2 * eps_s * q * vt * N_c)

    def fermi(eta):
        return quad(lambda x: x**1.5 * expit(eta - x), 0, 100,
                    limit=200)[0] / math.gamma(2.5)
    eta = brentq(lambda e: fermi(e) - r, -20, 40)
    degeneracy = vt * (eta - math.log(r))
    force = q * abs(D) / (2 * eps_s)
    level = ((sc.hbar**2 / (2 * m_z))**(1 / 3)
             * (9 * math.pi * force / 8)**(2 / 3)) / q
    return degeneracy, level


W_cut, cuts = {}, {}
for name in ("ferroelectric only", "channel traps only", "both"):
    dev, pair = runs[name]
    cuts[name] = [channel_correction(surface_D(s.psi)) for s in pair]
    W_cut[name] = window(pulse_pair(dev, sum(cuts[name][0]),
                                    sum(cuts[name][1])))
    assert W_cut[name] * W[name] > 0

barrier, m_ox, attempt = 3.1, 0.5, 1e13
kappa = math.sqrt(2 * m_ox * sc.m_e * barrier * q) / sc.hbar
t_tunnel = math.exp(2 * kappa * t_i) / attempt
hold = [sc.k * temp / q * math.log(1e-3 / t_tunnel) for temp in (300, 358)]

# ---- Output ----
print(f"film: {t_f*1e9:.0f} nm, eps_r {eps_f/eps0:.0f}; "
      f"SiO2: {t_i*1e9:.0f} nm, eps_r {eps_i/eps0:.1f}")
print(f"acceptors {N_A*1e-6:.1e} cm^-3, n_i {n_i*1e-6:.0e} cm^-3, T {T:.0f} K")
print(f"flat band {V_fb:.1f} V, pulses +-{V_pulse:.1f} V, "
      f"read starts at {V_start+V_fb:.1f} V")
print(f"saturation P {P_sat/uC:.0f} uC/cm2, E_c {Ec_mean/MVcm:.2f} "
      f"+- {Ec_spread/MVcm:.2f} MV/cm")
print(f"channel traps {N_traps*1e-4:.1e} cm^-2, {both.lo} to {both.hi} eV")
print(f"gate traps {N_gate*1e-4:.1e} cm^-2 at {x_gate*1e9:.0f} nm, "
      f"{gate_traps.lo} to {gate_traps.hi} eV")
print(f"film capacitance {eps_f/t_f*1e2:.3f} uF/cm2")
print(f"threshold surface potential {psi_T:.3f} V, D_s {D_T/uC:.3f} uC/cm2")
print(f"V_T, no P, no traps: formula {V_T0_formula+V_fb:.4f} V, "
      f"Poisson {V_T0+V_fb:.4f} V")
print(f"Poisson shift, P = +{P_test/uC:.0f} uC/cm2: {shift_P:+.4f} V")
print(f"Poisson shift, {N_test*1e-4:.0e} cm^-2 electrons, "
      f"interlayer side: {shift_N:+.4f} V")
print(f"same electrons 2 nm from gate: {shift_near:+.4f} V")
print(f"same density of + ions moved 1 to 9 nm: {shift_ion:+.4f} V")
for name, (dev, pair) in runs.items():
    a, b = pair
    print(f"[{name}] V_T after +: {a.V_T+V_fb:.3f} V, "
          f"after -: {b.V_T+V_fb:.3f} V, window {W[name]:+.3f} V")
    print(f"  P at read after +/-: {a.P_read/uC:.2f} / "
          f"{b.P_read/uC:.2f} uC/cm2")
    print(f"  trapped after +/-: {dev.N_tot*a.fill*1e-4:.2e} / "
          f"{dev.N_tot*b.fill*1e-4:.2e} cm^-2")
    print(f"  trapped charge, + minus -: "
          f"{q*dev.N_tot*(a.fill-b.fill)/uC:.2f} uC/cm2 of electrons")
for name, (V_mid, n_plus, n_minus) in density.items():
    print(f"[{name}] electrons at {V_mid+V_fb:.3f} V after +/-: "
          f"{n_plus*1e-4:.1e} / {n_minus*1e-4:.1e} cm^-2")
print(f"[both, late read] V_T after +/-: {late[0][0]+V_fb:.3f} / "
      f"{late[1][0]+V_fb:.3f} V, window {W_late:+.3f} V")
print(f"  still trapped after +: {late[0][1]*1e-4:.1e} cm^-2")
print(f"zero window at trap density {balanced.N_tot*1e-4:.2e} cm^-2: "
      f"window {window(pair_0)*1e3:+.1f} mV")
print(f"  there: P change {dP_0/uC:.2f}, trapped charge change "
      f"{dQ_0/uC:.2f} uC/cm2")
for name in ("ferroelectric only", "channel traps only", "both"):
    dev, pair = runs[name]
    E_il = [surface_D(s.psi) / eps_i / MVcm for s in pair]
    E_film = [(surface_D(s.psi) + q * dev.N_tot * s.fill
               - polarization(s.up, dev)) / eps_f / MVcm for s in pair]
    print(f"[{name}] pulse fields +/-: SiO2 {E_il[0]:.1f} / {E_il[1]:.1f}, "
          f"film {E_film[0]:.2f} / {E_film[1]:.2f} MV/cm")
    print(f"  + pulse: degeneracy {cuts[name][0][0]:.3f} V, "
          f"confinement {cuts[name][0][1]:.3f} V")
    print(f"  window with both pulses so reduced: {W_cut[name]:+.3f} V")
print(f"tunnelling: barrier {barrier} eV, mass {m_ox} m_e, "
      f"attempts {attempt:.0e} /s: time {t_tunnel:.1e} s")
print(f"barrier to hold electrons 1 ms: {hold[0]:.2f} eV at 300 K, "
      f"{hold[1]:.2f} eV at 358 K")
print("no test failed")
```

Printed output:

```
film: 10 nm, eps_r 30; SiO2: 1 nm, eps_r 3.9
acceptors 3.0e+17 cm^-3, n_i 1e+10 cm^-3, T 300 K
flat band -0.5 V, pulses +-2.2 V, read starts at -0.5 V
saturation P 10 uC/cm2, E_c 0.80 +- 0.15 MV/cm
channel traps 1.0e+14 cm^-2, 1.0 to 1.5 eV
gate traps 5.0e+13 cm^-2 at 2 nm, -0.15 to 0.15 eV
film capacitance 2.656 uF/cm2
threshold surface potential 0.890 V, D_s 0.298 uC/cm2
V_T, no P, no traps: formula 0.5885 V, Poisson 0.5885 V
Poisson shift, P = +2 uC/cm2: -0.7529 V
Poisson shift, 1e+13 cm^-2 electrons, interlayer side: +0.6032 V
same electrons 2 nm from gate: +0.1206 V
same density of + ions moved 1 to 9 nm: -0.4825 V
[ferroelectric only] V_T after +: 0.073 V, after -: 0.946 V, window +0.873 V
  P at read after +/-: 1.37 / -0.95 uC/cm2
  trapped after +/-: 0.00e+00 / 0.00e+00 cm^-2
  trapped charge, + minus -: 0.00 uC/cm2 of electrons
[channel traps only] V_T after +: 2.002 V, after -: 0.588 V, window -1.414 V
  P at read after +/-: 0.00 / 0.00 uC/cm2
  trapped after +/-: 2.34e+13 / 0.00e+00 cm^-2
  trapped charge, + minus -: 3.75 uC/cm2 of electrons
[both] V_T after +: 1.468 V, after -: 0.690 V, window -0.778 V
  P at read after +/-: 9.99 / -0.27 uC/cm2
  trapped after +/-: 7.69e+13 / 0.00e+00 cm^-2
  trapped charge, + minus -: 12.33 uC/cm2 of electrons
[gate traps only] V_T after +: 0.598 V, after -: 0.819 V, window +0.221 V
  P at read after +/-: 0.00 / 0.00 uC/cm2
  trapped after +/-: 8.10e+11 / 1.91e+13 cm^-2
  trapped charge, + minus -: -2.94 uC/cm2 of electrons
[ferroelectric only] electrons at 0.509 V after +/-: 2.7e+12 / 6.2e+03 cm^-2
[channel traps only] electrons at 1.295 V after +/-: 2.5e+00 / 5.0e+12 cm^-2
[both, late read] V_T after +/-: -0.262 / 0.690 V, window +0.952 V
  still trapped after +: 3.9e+08 cm^-2
zero window at trap density 5.74e+13 cm^-2: window -0.1 mV
  there: P change 9.20, trapped charge change 9.20 uC/cm2
[ferroelectric only] pulse fields +/-: SiO2 9.5 / -8.5, film 0.65 / -0.64 MV/cm
  + pulse: degeneracy 0.084 V, confinement 0.234 V
  window with both pulses so reduced: +0.550 V
[channel traps only] pulse fields +/-: SiO2 1.3 / -6.5, film 1.58 / -0.85 MV/cm
  + pulse: degeneracy 0.004 V, confinement 0.063 V
  window with both pulses so reduced: -1.356 V
[both] pulse fields +/-: SiO2 3.4 / -7.0, film 1.32 / -0.80 MV/cm
  + pulse: degeneracy 0.019 V, confinement 0.117 V
  window with both pulses so reduced: -0.928 V
tunnelling: barrier 3.1 eV, mass 0.5 m_e, attempts 1e+13 /s: time 3.5e-08 s
barrier to hold electrons 1 ms: 0.27 eV at 300 K, 0.32 eV at 358 K
no test failed
```
